# Estimating the photoexcited pair density in a monolayer and its saturation limit

## Problem

A monolayer of MoS\(_2\) lies on fused silica at room temperature. Short, linearly polarised laser pulses excite it at its lowest exciton line. The laser settings are:

- average power \(P=10\) µW and repetition rate \(f_{\rm rep}=80\) MHz;
- pulse length \(\tau=0.20\) ps, full width at half maximum of the intensity;
- Gaussian focus of radius \(w=2.0\) µm, where the intensity has fallen to \(1/e^2\) of its central value.

The photon energy is \(E_{\rm ph}=1.90\) eV, and the layer on its substrate absorbs a fraction \(A_0=0.050\) of the incident light. Both are rough typical values.

(a) How many electron-hole pairs per cm\(^2\) exist at the beam centre just after one pulse?

(b) Above what fluence is the simple estimate more than 10% too high because the absorption saturates?

For (b), take an exciton envelope proportional to \(e^{-r/a}\) with \(a=1.0\) nm, a line half-width \(\gamma_0=25\) meV, and an increase of this half-width by 2.0 meV for each \(10^{12}\) cm\(^{-2}\) of pairs. These too are rough values. A bound electron-hole pair, an exciton, counts as one pair throughout.

## Solution of (a): counting photons

**Fluence.** The energy of one pulse is

\[
E_p=\frac{P}{f_{\rm rep}}=\frac{10\times10^{-6}\ \text{W}}{80\times10^{6}\ \text{s}^{-1}}=0.125\ \text{pJ}.
\]

The fluence is the incident energy per area, summed over the pulse. With \(F\) for its value at the beam centre, the whole spot must contain the pulse energy:

\[
E_p=\int_0^\infty F e^{-2r^2/w^2}\,2\pi r\,dr=\frac{\pi w^2}{2}F
\quad\Rightarrow\quad F=\frac{2E_p}{\pi w^2}.
\]

The factor 2 says that the centre receives twice the energy per area found by spreading the pulse evenly over a disc of radius \(w\). With \(w=2.0\times10^{-4}\) cm,

\[
F=\frac{2\times0.125\times10^{-12}\ \text{J}}{\pi(2.0\times10^{-4}\ \text{cm})^2}=1.99\ \mu\text{J/cm}^2 .
\]

**Pairs.** The absorbed energy per area is \(A_0F\). Each absorbed photon removes \(E_{\rm ph}\) from the light and makes one pair. If the absorptance stays at \(A_0\) throughout the pulse and no pair is lost meanwhile, the density is

\[
n_{\rm lin}=\frac{A_0F}{E_{\rm ph}} .
\]

The subscript marks the assumption that the density is linear in fluence. Since 1.90 eV is \(3.044\times10^{-19}\) J, the centre receives \(6.54\times10^{12}\) photons per cm\(^2\), and

\[
n_{\rm lin}=0.050\times6.54\times10^{12}\ \text{cm}^{-2}
=3.3\times10^{11}\ \text{cm}^{-2}=3.3\times10^{15}\ \text{m}^{-2}.
\]

The typical spacing \(n_{\rm lin}^{-1/2}\) is 17.5 nm, much larger than \(a=1.0\) nm. The excitons overlap little, which already suggests that saturation is weak here.

**What a probe sees.** The density follows the beam profile, \(n(r)=n_{\rm lin}e^{-2r^2/w^2}\). A probe beam of the same radius weights each point by the same Gaussian, so it measures the average

\[
\frac{\int_0^\infty n_{\rm lin}\,e^{-4r^2/w^2}\,r\,dr}{\int_0^\infty e^{-2r^2/w^2}\,r\,dr}
=n_{\rm lin}\,\frac{w^2/8}{w^2/4}=\frac{n_{\rm lin}}{2}=1.6\times10^{11}\ \text{cm}^{-2}.
\]

A quoted density should therefore say whether it is the central or the probe-averaged one.

## Which absorptance belongs in the formula

The substrate changes the electric field at the layer, and so changes \(A_0\). To see by how much, treat the layer as a conducting sheet, much thinner than the wavelength, between air and a substrate of refractive index \(n_{\rm sub}\). Light arrives from the air at normal incidence. Let \(r\) and \(t\) be the reflected and transmitted field amplitudes for unit incident field, and let \(s=Z_0\sigma\) be the sheet conductivity times the impedance of free space.

The electric field is continuous across the sheet. The magnetic field jumps by the sheet current. In units where the incident magnetic amplitude is 1, these conditions are

\[
1+r=t,\qquad (1-r)-n_{\rm sub}t=st .
\]

Putting \(r=t-1\) into the second gives \(2-t-n_{\rm sub}t=st\), hence \(t=2/(1+n_{\rm sub}+s)\). The power absorbed per area, \(\tfrac12{\rm Re}\,\sigma\,|E|^2\), divided by the incident intensity \(|E_0|^2/(2Z_0)\), is \({\rm Re}\,s\,|t|^2\). Thus

\[
A=\frac{4\,{\rm Re}\,s}{|1+n_{\rm sub}+s|^2}.
\]

Take \(s\) real, as suits the centre of a line when the background polarisability of the layer is neglected. For \(n_{\rm sub}=1.46\), the value \(A=0.050\) requires \(s=0.0807\):

\[
\frac{4\times0.0807}{(2.46+0.0807)^2}=0.050 .
\]

The same sheet suspended in air, with \(s\) held fixed, would absorb

\[
\frac{4\times0.0807}{(2+0.0807)^2}=0.0746 .
\]

Using this suspended value for the supported layer would overestimate the pair density by 49%.

The number of layers matters in the same way, so the flake must be identified as a monolayer first. If the conductivities of two layers simply add, a bilayer has twice the \(s\) and absorbs slightly less than twice as much. Taking it for a monolayer would make the estimated density per flake area too low by nearly a factor of two.

## Solution of (b): why absorption saturates

Two mechanisms that lower the absorptance at the exciton line as pairs accumulate are treated here. Each supplies a characteristic density. A shift of the line with density, which would detune a pump of fixed photon energy, is neglected; its possible effect is estimated with the 10% limit below.

**Occupied states.** An exciton is a superposition of electron-hole states with wave vector \(k\). Its normalised envelope in two dimensions is

\[
\psi(r)=\sqrt{\frac{2}{\pi}}\,\frac{e^{-r/a}}{a}.
\]

The amplitude \(\varphi(k)\) is the Fourier transform of \(\psi\). Differentiating \(\int_0^\infty e^{-pr}J_0(kr)\,dr=(p^2+k^2)^{-1/2}\) with respect to \(p\) gives \(\int_0^\infty e^{-pr}J_0(kr)\,r\,dr=p\,(p^2+k^2)^{-3/2}\). With \(p=1/a\),

\[
\varphi(k)=2\pi\int_0^\infty\psi(r)J_0(kr)\,r\,dr=\frac{\sqrt{8\pi}\,a}{(1+k^2a^2)^{3/2}} .
\]

Linearly polarised light creates excitons equally in two spin-valley species, each with density \(n/2\). At low density and negligible centre-of-mass momentum, electron and hole states are then occupied with probabilities \(f_e=f_h=\tfrac{n}{2}\varphi^2\). At room temperature, thermal motion of the excitons spreads this occupation over more states. For an exciton mass near the free-electron mass, this would raise the density \(N_f\) found below by about 10%, which we neglect. A transition at \(k\) can absorb if its electron state is empty and its hole state is free, and stimulated emission works against absorption. The net factor is \(1-f_e-f_h=1-n\varphi^2\).

Without blocking, the light drives the exciton with an amplitude proportional to \(\int\varphi\,d^2k\), and the exciton acts back on the light with the same amplitude. The line strength is the product of the two. Blocking reduces the driving amplitude. If the envelope itself is taken as unchanged, the strength falls by the factor

\[
1-n\,\frac{\int\varphi^3\,d^2k}{\int\varphi\,d^2k}.
\]

Divide both integrals by \((2\pi)^2\). The lower one is then the envelope at the origin, \(\psi(0)=\sqrt{2/\pi}/a\). For the upper one, substitute \(u=k^2a^2\), so that \(k\,dk=du/(2a^2)\):

\[
\int\frac{d^2k}{(2\pi)^2}\varphi^3
=\frac{(8\pi)^{3/2}a}{4\pi}\int_0^\infty\frac{du}{(1+u)^{9/2}}
=\frac{(8\pi)^{3/2}a}{4\pi}\cdot\frac27 .
\]

The ratio is

\[
\frac{(8\pi)^{3/2}a}{14\pi}\cdot a\sqrt{\frac{\pi}{2}}
=\frac{8\pi\cdot2\pi}{14\pi}\,a^2=\frac{8\pi}{7}a^2 ,
\]

because \(\sqrt{8\pi}\sqrt{\pi/2}=2\pi\). The strength therefore varies as \(1-n/N_f\), with

\[
N_f=\frac{7}{8\pi a^2}=2.8\times10^{13}\ \text{cm}^{-2}.
\]

Holding the envelope fixed is a real approximation. Occupied states also weaken the electron-hole attraction and add an exchange energy, and this deforms the envelope at the same order in \(n\). For a pure two-dimensional Coulomb attraction, first-order perturbation theory gives a further loss of strength about three quarters as large as the one kept. It would lower \(N_f\) to about \(1.6\times10^{13}\) cm\(^{-2}\) and the 10% limit found below from 11 to about 9 µJ/cm\(^2\). The interaction in a real monolayer is screened differently, so this indicates only the size of the effect; it is left out in what follows.

**Collisions.** Excitons disturb one another's oscillation and broaden the line. With \(\gamma=\gamma_0+bn\), a Lorentzian line of given strength has a height proportional to \(1/\gamma\). Light tuned to the line centre thus meets an absorption reduced by

\[
\frac{\gamma_0}{\gamma_0+bn}=\frac{1}{1+n/N_b},\qquad
N_b=\frac{\gamma_0}{b}=\frac{25}{2.0}\times10^{12}\ \text{cm}^{-2}=1.25\times10^{13}\ \text{cm}^{-2}.
\]

**Together.** Both factors act on \(s\). As \(s\ll1\), the absorptance is nearly proportional to \(s\), and

\[
A(n)=A_0\,\frac{1-n/N_f}{1+n/N_b}\approx A_0\left(1-\frac{n}{n_s}\right),
\qquad \frac1{n_s}=\frac1{N_f}+\frac1{N_b}.
\]

The approximate form holds for small \(n\). The inverse densities add because the two small fractional reductions add. Numerically \(n_s=8.6\times10^{12}\) cm\(^{-2}\). This is the density at which the initial straight-line fall of \(A\), if continued, would reach zero. It is a scale for the onset of saturation, not a maximum density.

The proportionality \(A\propto s\) can be checked. From \(\ln A=\ln s-2\ln(1+n_{\rm sub}+s)+\text{const}\),

\[
\frac{d\ln A}{d\ln s}=1-\frac{2s}{1+n_{\rm sub}+s}=0.936 .
\]

A 1% fall of \(s\) thus lowers \(A\) by 0.94%. The neglect makes \(n_s\) about 6% too small, which is minor beside the uncertainty of the material values; with the exact sheet formula the 10% limit below would be 11.8 instead of 11.1 µJ/cm\(^2\).

## The density when absorption falls during the pulse

Let \(F'\) be the incident fluence received so far. The next portion \(dF'\) creates \(dn=A(n)\,dF'/E_{\rm ph}\) pairs. Define \(L=A_0F'/E_{\rm ph}\), the density the linear formula would give at that moment. Then

\[
dL=\frac{A_0}{A(n)}\,dn .
\]

Time has dropped out, because \(A\) depends on the density present and on nothing else. In this model the pulse shape does not matter at fixed fluence.

**Small densities.** For any law that begins as \(A=A_0(1-n/n_s+\dots)\), we have \(A_0/A=1+n/n_s+\dots\). Integration from \(n=0\), followed by inversion to second order, gives

\[
L=n+\frac{n^2}{2n_s}+\dots,\qquad
n=L-\frac{L^2}{2n_s}+\dots
\]

At the end of the pulse \(L=n_{\rm lin}\), so

\[
n\approx n_{\rm lin}\left(1-\frac{n_{\rm lin}}{2n_s}\right).
\]

The factor \(\tfrac12\) arises because the first photons meet an unbleached layer and the last ones the full bleaching; to this order the average is half the final reduction. For part (a), \(n_{\rm lin}/n_s=0.038\), so the linear estimate is about 1.9% too high.

**Larger densities.** For the full law, write the numerator of \(A_0/A\) as

\[
1+\frac{n}{N_b}=\left(1+\frac{N_f}{N_b}\right)-\frac{N_f}{N_b}\left(1-\frac{n}{N_f}\right).
\]

Dividing by \(1-n/N_f\) and integrating from 0 to \(n\) gives

\[
n_{\rm lin}=-N_f\left(1+\frac{N_f}{N_b}\right)\ln\left(1-\frac{n}{N_f}\right)-\frac{N_f}{N_b}\,n .
\]

This is solved numerically for \(n\). At very large fluence the logarithm must diverge, so the model density approaches \(N_f\).

**The 10% limit.** We want \(n_{\rm lin}=1.1\,n\), an excess of 10% relative to the bleached density. To first order \(n_{\rm lin}/n-1=n_{\rm lin}/(2n_s)\), which suggests \(n_{\rm lin}=0.2\,n_s\). The full equation gives \(0.211\,n_s\), or

\[
n_{\rm lin}=1.8\times10^{12}\ \text{cm}^{-2},\qquad F=11\ \mu\text{J/cm}^2 .
\]

This answers (b) for the assumed material values, a fixed envelope and a line that does not shift. The second digit depends on the model: letting the polarisation follow the 0.20 ps pulse with its finite dephasing time, instead of instantly, raises the limit to about 13 µJ/cm\(^2\). A shift \(\delta\) away from the pump lowers the absorption by the further fraction \(\delta^2/(\gamma^2+\delta^2)\). If the line moved by 5 meV for each \(10^{12}\) cm\(^{-2}\), this fraction would be about 8% at the limit just found, and the limit itself would drop to about 9 µJ/cm\(^2\). The choice of mechanism matters little if \(n_s\) is held fixed: state filling alone gives \(0.194\,n_s\), and broadening alone gives \(0.220\,n_s\). For a line-centre pump, a useful working rule is therefore to trust the linear formula to about 10% while \(n_{\rm lin}\lesssim0.2\,n_s\), preferably with a measured \(n_s\), provided the line shift stays much smaller than the half-width. The rule counts bleaching only. With the lifetime and annihilation constant assumed below, losses up to one pulse length after the peak would lower the fluence of 10% excess by about a third.

## A few cases

The table keeps everything fixed except the fluence, raised to 10 and 100 times that of part (a). Densities are in \(10^{12}\) cm\(^{-2}\). The excess is that of \(n_{\rm lin}\) relative to \(n\), and the last column is the absorptance at the end of the pulse.

| \(F\) (µJ/cm\(^2\)) | \(n_{\rm lin}\) | \(n\) | excess | \(A/A_0\) |
|---:|---:|---:|---:|---:|
| 2.0 | 0.33 | 0.32 | 1.9% | 0.96 |
| 20 | 3.3 | 2.8 | 17% | 0.74 |
| 199 | 33 | 14 | 129% | 0.23 |

In the last row, the logarithmic equation can be verified by hand. With \(n=14.25\), \(N_f=27.85\) and \(N_b=12.50\) in the same units, \(N_f/N_b=2.228\) and

\[
27.85\times3.228\times0.717-2.228\times14.25\approx 32.7 ,
\]

as required. A hundredfold increase in fluence has produced only about 44 times as many pairs.

The first row supports a simple estimate. The second needs the correction. In the third, \(n_{\rm lin}\) exceeds even \(N_f\) and serves as an upper bound within this model, since \(A\) never rises above \(A_0\) there. The value 14 shows a trend and is not a prediction: the excitons are no longer dilute, and screening, line shifts, pair annihilation during the pulse and the break-up of excitons into free carriers have been left out.

The rate equation also weakens in that row. It needs the density to change slowly compared with the dephasing time \(\hbar/\gamma_0=26\) fs, which assumes that the whole width is due to dephasing. The initial bleaching time is roughly \(\tau n_s/n_{\rm lin}\). This is about 5 ps in the first row but about 50 fs in the third, no longer well separated from 26 fs.

## Other corrections at the fluence of part (a)

**Bandwidth.** A short pulse contains frequencies off the line centre, so \(A_0\) should be an average over its spectrum. For a Gaussian pulse with no excess bandwidth, the spectral standard deviation is \(\hbar\sqrt{2\ln2}/\tau\approx3.9\) meV. Averaging a Lorentzian over it lowers the absorption by roughly \((3.9/25)^2\), or 2.4%; the complete average gives 2.2%. This correction applies if 0.050 is the value at the peak of the line.

**Losses.** Assume a lifetime of 10 ps and pair annihilation at the rate \(dn/dt=-kn^2\) with \(k=0.05\) cm\(^2\)/s, both rough. One pulse length after the peak, the pairs are on average about 0.2 ps old, so recombination has removed 2.0%. Annihilation has removed 0.25%. By 10 ps, annihilation acting alone would remove 14%, and recombination alone about 63%. The formula gives the density just after the pulse, not at an arbitrary later delay.

**Heating.** If all the absorbed energy became heat in the layer, with the classical heat capacity of three atoms per unit cell and a lattice constant of 0.316 nm, the temperature would rise by 0.7 K. With the same heat capacity, the bleached density in the last row of the table would imply about 30 K.

## How far the numbers apply to a real flake

The inputs represent the regime of supported MoS\(_2\), not a particular sample. Absorptance, line width, broadening and lifetime depend on the flake and its surroundings. An error in \(A_0\) passes in full proportion into \(n_{\rm lin}\), so measuring the absorptance of the actual flake at the pump wavelength is worth more than refining the small corrections above. An oxide-coated silicon wafer adds interference, and the single-interface formula for \(A\) does not cover it.

The least secure quantity is \(n_s\). If it were half the value used here, with \(A_0\) unchanged, the 10% limit would drop from 11 to about 5.5 µJ/cm\(^2\). The fluence of part (a) would still lie below it.

For a pump well above the exciton line, photon counting still gives \(n_{\rm lin}\), provided each photon makes one pair. The values of \(N_f\) and \(N_b\) do not carry over, because the pairs may leave the states being pumped and broadening need not lower the absorption there. A practical test is then to measure the absorbed fraction against fluence: a change in it shows that the linear estimate is starting to fail. The measured fraction is an average over the beam, including its weaker outer parts. For a small change proportional to density, the Gaussian average used above for the probe shows that this fraction changes by only half as much, in relative terms, as the density at the centre. The numerical output below lists the values used.

## Calculated quantities

```
photon energy: 1.90 eV
absorptance on substrate: 0.050
substrate index: 1.46
average power: 10.0 uW
repetition rate: 80 MHz
beam radius (1/e^2): 2.0 um
pulse length (FWHM): 0.20 ps
pulse energy: 0.1250 pJ
peak fluence: 1.989 uJ/cm2
photon energy in joule: 3.0441e-19 J
incident photons at centre: 6.535e+12 cm^-2
linear pair density: 3.268e+11 cm^-2
same in SI: 3.268e+15 m^-2
mean pair spacing n^(-1/2): 17.5 nm
pairs in whole spot: 20531
density seen by equal-size probe: 1.634e+11 cm^-2
sheet conductance s: 0.0807
absorptance if suspended: 0.0746
error from suspended value: 49.1 %
dlnA/dln s: 0.936
exciton radius parameter: 1.0 nm
line half-width: 25.0 meV
broadening per 1e12 cm^-2: 2.0 meV
filling density N_f: 2.785e+13 cm^-2
broadening density N_b: 1.250e+13 cm^-2
saturation density n_s: 8.628e+12 cm^-2
n_lin/n_s: 0.0379
fluence x1: F = 1.99 uJ/cm2, linear 3.268e+11, bleached 3.208e+11 cm^-2
  linear too high by 1.9 %, final A/A0 = 0.964
fluence x10: F = 19.89 uJ/cm2, linear 3.268e+12, bleached 2.786e+12 cm^-2
  linear too high by 17.3 %, final A/A0 = 0.736
fluence x100: F = 198.94 uJ/cm2, linear 3.268e+13, bleached 1.425e+13 cm^-2
  linear too high by 129.3 %, final A/A0 = 0.228
10% limit, n_lin/n_s: 0.211
10% limit, filling only: 0.194
10% limit, broadening only: 0.220
10% limit, linear density: 1.822e+12 cm^-2
10% limit, fluence: 11.10 uJ/cm2
bandwidth lowers absorption by: 2.25 %
dephasing time: 26.3 fs
assumed lifetime: 10.0 ps
assumed annihilation constant: 0.050 cm2/s
recombined one pulse length after peak: 2.00 %
annihilated one pulse length after peak: 0.25 %
annihilated by 10 ps (no other loss): 14.0 %
assumed lattice constant: 0.316 nm
lattice heating per pulse: 0.69 K
```
